# Current-Driven Runaway of Two Degenerate Vibrations in an Atomic Contact: a program that tests the result

```python
"""Runaway of two degenerate vibrations driven by a nonconservative force.

Unit-mass equations:
    x'' + gamma x' + omega^2 x + b y = 0
    y'' + gamma y' + omega^2 y - b x = 0
Result under test: the rest state is unstable exactly when |b| > gamma*omega.
gamma: friction force per unit velocity (energy decay rate at b = 0)
omega: undamped angular frequency;  b: antisymmetric force constant
g: optional magnetic-like coupling, adding +g y' and -g x' to the equations
The example uses rough round parameters for a copper-like atomic contact.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import expit


def system_matrix(wx2, wy2, gamma, b, g=0.0):
    """First-order matrix for the state (x, y, x', y')."""
    return np.array([[0, 0, 1, 0],
                     [0, 0, 0, 1],
                     [-wx2, -b, -gamma, -g],
                     [b, -wy2, g, -gamma]], dtype=float)


def numeric_growth(wx2, wy2, gamma, b, g=0.0):
    return np.linalg.eigvals(system_matrix(wx2, wy2, gamma, b, g)).real.max()


def numeric_threshold(wx2, wy2, gamma, upper, g=0.0):
    return brentq(lambda b: numeric_growth(wx2, wy2, gamma, b, g),
                  0.0, upper, xtol=1e-12, rtol=1e-12)


def growth_formula(omega, gamma, b):
    a = gamma**2 / 4 - omega**2
    return np.sqrt((a + np.hypot(a, b)) / 2) - gamma / 2


def split_threshold(w1, w2, gamma):
    return np.sqrt(gamma**2 * (w1**2 + w2**2) / 2 + (w1**2 - w2**2)**2 / 4)


def magnetic_threshold(omega, gamma, g):
    return gamma * (np.sqrt(omega**2 + g**2 / 4) + g / 2)


# Threshold and growth rate from eigenvalues, weak to overdamped motion
for omega, gamma in [(1.0, 0.01), (1.3, 0.5), (0.8, 3.0)]:
    found = numeric_threshold(omega**2, omega**2, gamma, 10 * gamma * omega)
    assert abs(found / (gamma * omega) - 1) < 1e-7
    for ratio in (0.3, 0.9, 1.2, 4.0):
        b = ratio * gamma * omega
        assert abs(numeric_growth(omega**2, omega**2, gamma, b)
                   - growth_formula(omega, gamma, b)) < 1e-9
        # reversing the current leaves the growth rate unchanged
        assert abs(numeric_growth(omega**2, omega**2, gamma, -b)
                   - growth_formula(omega, gamma, b)) < 1e-9

# Time integration: late growth rate and sense of rotation
for b in (0.09, 0.15):
    mat = system_matrix(1.0, 1.0, 0.1, b)
    sol = solve_ivp(lambda t, s: mat @ s, (0, 250), [1.0, 0, 0, 0],
                    t_eval=[150, 250], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    radius = np.hypot(sol.y[0], sol.y[1])
    rate = np.log(radius[1] / radius[0]) / 100
    assert abs(rate - growth_formula(1.0, 0.1, b)) < 1e-6
    assert (rate > 0) == (b > 0.1)
    x, y, vx, vy = sol.y[:, 1]
    assert x * vy - y * vx > 0  # same sense as the force (-b y, b x)

# Work and friction loss over one elliptical cycle, by quadrature
omega, gamma, b = 1.7, 0.2, 0.4
for ax, ay in [(1.0, 1.0), (1.5, 0.6), (1.0, 0.0)]:
    def position(t):
        return ax * np.cos(omega * t), ay * np.sin(omega * t)

    def velocity(t):
        return -ax * omega * np.sin(omega * t), ay * omega * np.cos(omega * t)

    def power_in(t):
        (x, y), (vx, vy) = position(t), velocity(t)
        return -b * y * vx + b * x * vy

    def power_lost(t):
        vx, vy = velocity(t)
        return gamma * (vx**2 + vy**2)

    period = 2 * np.pi / omega
    assert abs(quad(power_in, 0, period)[0] - 2 * np.pi * b * ax * ay) < 1e-9
    assert abs(quad(power_lost, 0, period)[0]
               - np.pi * gamma * omega * (ax**2 + ay**2)) < 1e-9

# Thresholds with unequal frequencies and with a magnetic-like force
for w1, w2, gamma in [(1.02, 0.98, 0.03), (1.4, 0.9, 0.3)]:
    found = numeric_threshold(w1**2, w2**2, gamma, 5.0)
    assert abs(found / split_threshold(w1, w2, gamma) - 1) < 1e-7
for g in (-0.4, 0.05, 0.7):
    found = numeric_threshold(1.0, 1.0, 0.2, 5.0, g)
    assert abs(found / magnetic_threshold(1.0, 0.2, g) - 1) < 1e-7

# Stationary variance under white noise, from the Lyapunov equation
omega, gamma, thermal = 1.2, 0.15, 0.7
for ratio in (0.0, 0.5, 0.9):
    mat = system_matrix(omega**2, omega**2, gamma, ratio * gamma * omega)
    noise = np.diag([0, 0, 2 * gamma * thermal, 2 * gamma * thermal])
    cov = solve_continuous_lyapunov(mat, -noise)
    expected = thermal / omega**2 / (1 - ratio**2)
    assert abs(cov[0, 0] / expected - 1) < 1e-9
    assert abs(cov[1, 1] / expected - 1) < 1e-9


def noise_energy(kt, ev):
    """Mean over four equally weighted pairs of leads."""
    return 0.5 * (kt + 0.5 * ev / np.tanh(ev / (2 * kt)))


def noise_energy_quadrature(kt, ev):
    levels = (ev / 2, -ev / 2)

    def integrand(energy):
        return sum(expit((m1 - energy) / kt) * expit((energy - m2) / kt)
                   for m1 in levels for m2 in levels) / 4
    edge = ev / 2 + 40 * kt
    return quad(integrand, -edge, edge, points=[-ev / 2, ev / 2],
                limit=200, epsabs=1e-12)[0]


# Worked example: energies in eV, lengths in nm, times in ps
mass_u = 63.5
hw_mev, hg_mev = 20.0, 0.2
slope = 20.0              # antisymmetric stiffness, eV/nm^2 per volt
width_nm = 0.25
temp_k = 378.0
line_j = 2.0              # ordinary line current density, MA/cm^2
hbar = const.hbar / const.e * 1e12                         # eV ps
mass = mass_u * const.atomic_mass / const.e * 1e6          # eV ps^2/nm^2
omega = hw_mev * 1e-3 / hbar
gamma = hg_mev * 1e-3 / hbar
spring = mass * omega**2
crit_b = gamma * omega
crit_stiff = mass * crit_b
crit_v = crit_stiff / slope
v_numeric = brentq(lambda v: numeric_growth(omega**2, omega**2, gamma,
                                            slope * v / mass), 0, 5 * crit_v)
assert abs(v_numeric / crit_v - 1) < 1e-6

g0 = const.physical_constants["conductance quantum"][0]
crit_i = g0 * crit_v * 1e6                                 # microampere
crit_j = crit_i * 1e-6 / (width_nm * 1e-7)**2 / 1e6         # MA/cm^2

drive = 1.5
growth = numeric_growth(omega**2, omega**2, gamma, drive * crit_b)
weak_growth = (drive * crit_b / omega - gamma) / 2
assert abs(growth / weak_growth - 1) < 1e-3
fold_ps = 1 / growth
cycles = fold_ps * omega / (2 * np.pi)

kt = const.k * temp_k / const.e
near = 0.9
kt_bias = noise_energy(kt, near * crit_v)
assert abs(noise_energy_quadrature(kt, near * crit_v) / kt_bias - 1) < 1e-7
rms_zero = np.sqrt(kt / spring)
rms_thermal = np.sqrt(kt / spring / (1 - near**2))
rms_bias = np.sqrt(kt_bias / spring / (1 - near**2))
half_quantum = hw_mev * 1e-3 / (2 * kt)
quantum_factor = half_quantum / np.tanh(half_quantum)

print(f"Mass: {mass_u:.1f} u")
print(f"Vibration quantum: {hw_mev:.1f} meV")
print(f"Damping hbar*gamma: {hg_mev:.2f} meV")
print(f"Antisymmetric stiffness slope: {slope:.1f} eV/nm^2 per V")
print(f"Contact width: {width_nm:.2f} nm")
print(f"Temperature: {temp_k:.0f} K")
print(f"Angular frequency omega: {omega:.3f} rad/ps")
print(f"Damping rate gamma: {gamma:.4f} 1/ps")
print(f"Critical b = gamma*omega: {crit_b:.3f} 1/ps^2")
print(f"Ordinary stiffness M*omega^2: {spring:.1f} eV/nm^2")
print(f"Critical antisymmetric stiffness: {crit_stiff:.3f} eV/nm^2")
print(f"Critical bias, formula: {crit_v:.4f} V")
print(f"Critical bias, eigenvalues: {v_numeric:.4f} V")
print(f"Conductance quantum: {g0 * 1e6:.2f} uS")
print(f"Critical current: {crit_i:.2f} uA")
print(f"Critical current density: {crit_j:.3e} MA/cm^2")
print(f"Drive for growth example: {drive:.1f} x critical bias")
print(f"Bias for growth example: {drive * crit_v:.4f} V")
print(f"Growth rate, eigenvalues: {growth:.5f} 1/ps")
print(f"Growth rate, weak damping: {weak_growth:.5f} 1/ps")
print(f"Time for e-fold growth: {fold_ps:.2f} ps")
print(f"Vibrations per e-fold: {cycles:.1f}")
for split_mev in (0.2, 1.0):
    half = split_mev * 1e-3 / hbar / 2
    v_split = mass * split_threshold(omega + half, omega - half, gamma) / slope
    print(f"Critical bias, {split_mev:.1f} meV splitting: {v_split:.3f} V")
lattice_mev = 2.0
v_lattice = mass * lattice_mev * 1e-3 / hbar * omega / slope
print(f"Critical bias, {lattice_mev:.1f} meV total damping: {v_lattice:.3f} V")
for sign in (1, -1):
    v_mag = mass * magnetic_threshold(omega, gamma, sign * gamma) / slope
    print(f"Critical bias, g = {sign:+d} gamma: {v_mag:.4f} V")
print(f"Thermal energy kT: {kt * 1e3:.2f} meV")
print(f"Quantum variance factor at zero bias: {quantum_factor:.4f}")
print(f"Rms displacement per axis, zero bias: {rms_zero:.5f} nm")
print(f"Bias for noise example: {near * crit_v:.4f} V")
print(f"Variance gain at {near:.1f} critical bias: {1 / (1 - near**2):.3f}")
print(f"Rms there, thermal noise only: {rms_thermal:.5f} nm")
print(f"Noise energy there, with bias noise: {kt_bias * 1e3:.2f} meV")
print(f"Noise temperature there: {kt_bias * const.e / const.k:.0f} K")
print(f"Rms there, with bias noise: {rms_bias:.5f} nm")
print(f"That rms / contact width: {rms_bias / width_nm:.3f}")
print(f"Ordinary line current density: {line_j:.1f} MA/cm^2")
print(f"Line / critical current density: {line_j / crit_j:.2e}")
print("tests ok")
```

Output:

```
Mass: 63.5 u
Vibration quantum: 20.0 meV
Damping hbar*gamma: 0.20 meV
Antisymmetric stiffness slope: 20.0 eV/nm^2 per V
Contact width: 0.25 nm
Temperature: 378 K
Angular frequency omega: 30.385 rad/ps
Damping rate gamma: 0.3039 1/ps
Critical b = gamma*omega: 9.233 1/ps^2
Ordinary stiffness M*omega^2: 607.6 eV/nm^2
Critical antisymmetric stiffness: 6.076 eV/nm^2
Critical bias, formula: 0.3038 V
Critical bias, eigenvalues: 0.3038 V
Conductance quantum: 77.48 uS
Critical current: 23.54 uA
Critical current density: 3.766e+04 MA/cm^2
Drive for growth example: 1.5 x critical bias
Bias for growth example: 0.4557 V
Growth rate, eigenvalues: 0.07596 1/ps
Growth rate, weak damping: 0.07596 1/ps
Time for e-fold growth: 13.16 ps
Vibrations per e-fold: 63.7
Critical bias, 0.2 meV splitting: 0.430 V
Critical bias, 1.0 meV splitting: 1.549 V
Critical bias, 2.0 meV total damping: 3.038 V
Critical bias, g = +1 gamma: 0.3053 V
Critical bias, g = -1 gamma: 0.3023 V
Thermal energy kT: 32.57 meV
Quantum variance factor at zero bias: 1.0312
Rms displacement per axis, zero bias: 0.00732 nm
Bias for noise example: 0.2734 V
Variance gain at 0.9 critical bias: 5.263
Rms there, thermal noise only: 0.01680 nm
Noise energy there, with bias noise: 84.68 meV
Noise temperature there: 983 K
Rms there, with bias noise: 0.02708 nm
That rms / contact width: 0.108
Ordinary line current density: 2.0 MA/cm^2
Line / critical current density: 5.31e-05
tests ok
```
